# Frosch–Foley hyperfine constants of a diatomic radical as electronic expectation values: a program that tests the result

```python
"""Frosch-Foley hyperfine constants of the proton in CH, X 2Pi.

Result under test, for Lambda = +1, -1 and S = I = 1/2:
  H = a Iz Lz + b I.S + c Iz Sz
      + (d/2) [exp(2 i phi) I- S- + exp(-2 i phi) I+ S+],
  a = 2 K <1/r^3>,  c = (3/2) g K <(3 cos^2 theta - 1)/r^3>,
  d = (3/2) g K <sin^2 theta/r^3>,  b + c/3 = (8 pi/3) g K rho_spin(0).
K = (mu0/4 pi) muB gN muN; r, theta, phi are measured from the proton,
with z along the bond. For many electrons the averages use the spin density
(c, contact), transition spin density (d), or orbital current (a).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from pyscf import gto, scf, fci, ao2mo, dft
from pyscf.fci import direct_nosym

# Coupling strengths for spatial integrals in bohr^-3, expressed in MHz.
g_electron = abs(const.value("electron g factor"))
g_proton = const.value("proton g factor")
bohr = const.value("Bohr radius")
K = (const.mu_0 / (4 * np.pi) * const.value("Bohr magneton")
     * g_proton * const.value("nuclear magneton")
     / (bohr**3 * const.h) / 1e6)
gK = g_electron * K

# Closed-shell CH+ supplies axially symmetric orbitals for neutral CH.
bond_length = 1.12
mol = gto.M(atom=[["C", (0, 0, 0)], ["H", (0, 0, bond_length)]],
            basis="cc-pvdz", charge=1, spin=0, verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
mf.kernel()
assert mf.converged
fock, overlap = mf.get_fock(), mol.intor("int1e_ovlp")
ao_types = [label[3] for label in mol.ao_labels(fmt=None)]


def ao_indices(names):
    return [i for i, name in enumerate(ao_types) if name in names]


def block_orbitals(indices):
    _, vectors = eigh(fock[np.ix_(indices, indices)],
                      overlap[np.ix_(indices, indices)])
    orbitals = np.zeros((mol.nao, len(indices)))
    orbitals[indices] = vectors
    return orbitals


sigma = block_orbitals(ao_indices(("", "z", "z^2")))
x_indices = ao_indices(("x", "xz"))
y_indices = ao_indices(("y", "yz"))
pi_x = block_orbitals(x_indices)
pi_y = np.zeros_like(pi_x)
pi_y[y_indices] = pi_x[x_indices]
core = sigma[:, :1]
active = np.hstack([sigma[:, 1:3], pi_x[:, :1], pi_y[:, :1],
                    sigma[:, 3:], pi_x[:, 1:], pi_y[:, 1:]])
norb, nelec = active.shape[1], (3, 2)

# Valence full CI; carbon 1s is frozen.
core_density = 2 * core @ core.T
coulomb, exchange = mf.get_jk(mol, core_density)
core_field = coulomb - exchange / 2
hcore = mf.get_hcore()
h_active = active.T @ (hcore + core_field) @ active
eri = ao2mo.kernel(mol, active)
guess = np.zeros((fci.cistring.num_strings(norb, 3),
                  fci.cistring.num_strings(norb, 2)))
guess[0, 0] = 1
solver = fci.direct_spin1.FCI()
solver.verbose = 0
solver.conv_tol = 1e-11
solver.max_cycle = 80
energy, state_x = solver.kernel(h_active, eri, norb, nelec, ci0=guess)
assert np.all(solver.converged)
state_x = np.asarray(state_x).reshape(guess.shape)
core_energy = (mol.energy_nuc()
               + np.sum(core_density * (hcore + core_field / 2)))
total_energy = energy + core_energy

# Quadrature points and the derivative with respect to azimuth.
grid = dft.gen_grid.Grids(mol)
grid.atom_grid = (90, 590)
grid.prune = None
grid.verbose = 0
grid.build()
proton = mol.atom_coord(1)
x, y, z = (grid.coords - proton).T
r = np.sqrt(x*x + y*y + z*z)
weights = grid.weights
ao, ao_x, ao_y, ao_z = mol.eval_gto("GTOval_sph_deriv1", grid.coords)
azimuth_derivative = x[:, None] * ao_y - y[:, None] * ao_x
rotation_ao = ao.T @ (weights[:, None] * azimuth_derivative)
orbital_ao = ao.T @ ((weights / r**3)[:, None] * azimuth_derivative)

# Rotation generates the partner state; its phase follows from pi_y.
rotation_mo = active.T @ rotation_ao @ active
state_y = np.asarray(direct_nosym.contract_1e(
    rotation_mo, state_x, norb, nelec)).reshape(state_x.shape)
lambda_norm = np.linalg.norm(state_y)
assert abs(lambda_norm - 1) < 1e-3
state_y = state_y / lambda_norm
state_y *= np.sign(state_y[1, 0] * state_x[0, 0])

# Spin and total transition densities between the two real states.
states = (state_x, state_y)
spin_dm = np.zeros((2, 2, mol.nao, mol.nao))
total_dm = np.zeros_like(spin_dm)
for u in range(2):
    for v in range(2):
        alpha, beta = fci.direct_spin1.trans_rdm1s(
            states[u], states[v], norb, nelec)
        spin_dm[u, v] = active @ (alpha - beta) @ active.T
        total_dm[u, v] = active @ (alpha + beta) @ active.T
nucleus_ao = mol.eval_gto("GTOval_sph", proton.reshape(1, 3))[0]
rho_zero = nucleus_ao @ spin_dm[0, 0] @ nucleus_ao

# An explicit spin flip tests replacement of electron spins by total S.
minus_state = np.ascontiguousarray(state_x.T)
removed = [fci.addons.des_b(minus_state, norb, (2, 3), p)
           for p in range(norb)]
raised = sum(fci.addons.cre_a(removed[p], norb, (2, 2), p)
             for p in range(norb))
spin_overlap = np.vdot(state_x, raised)
assert abs(abs(spin_overlap) - 1) < 1e-5
nucleus_mo = nucleus_ao @ active
weighted_removal = sum(nucleus_mo[p] * removed[p] for p in range(norb))
weighted_flip = sum(nucleus_mo[p] * fci.addons.cre_a(
    weighted_removal, norb, (2, 2), p) for p in range(norb))
flip_density = np.vdot(state_x, weighted_flip) / spin_overlap
assert abs(flip_density - rho_zero) < 2e-5

# Constants from spatial quadrature and the density at the proton.


def density(matrix):
    return np.sum((ao @ matrix) * ao, axis=1)


rho_xx, rho_yy = density(spin_dm[0, 0]), density(spin_dm[1, 1])
rho_xy = density((spin_dm[0, 1] + spin_dm[1, 0]) / 2)
axial_average = np.sum(weights * (rho_xx + rho_yy) / 2
                       * (3*z*z/r**2 - 1) / r**3)
# sin^2(theta) exp(2 i phi) = (x + i y)^2/r^2 between Lambda = +1 and -1.
perpendicular_average = np.sum(weights / r**5 * (
    (x*x - y*y) * (rho_xx - rho_yy) / 2 + 2*x*y*rho_xy))
orbital_average = (np.sum(orbital_ao * total_dm[0, 1])
                   / np.sum(rotation_ao * total_dm[0, 1]))
a = 2 * K * orbital_average
c = 1.5 * gK * axial_average
d = 1.5 * gK * perpendicular_average
contact = 8 * np.pi / 3 * gK * rho_zero
b = contact - c / 3

# Analytic derivatives of 1/r give the whole magnetic-field tensor.
with mol.with_rinv_origin(proton):
    second = (mol.intor("int1e_ipiprinv", 9)
              + mol.intor("int1e_iprinvip", 9))
    second = second.reshape(3, 3, mol.nao, mol.nao)
    current = mol.intor("int1e_prinvxp", 3)
second = second + second.transpose(0, 1, 3, 2)
laplacian = np.einsum("iipq->pq", second)
field_ao = second - np.eye(3)[:, :, None, None] * laplacian
field = np.einsum("ijpq,uvpq->ijuv", field_ao, spin_dm)
orbital = np.einsum("kpq,uvpq->kuv", current, total_dm)
# The sign of the library current depends only on its index convention.
orbital *= np.sign(orbital[2, 0, 1])

# Compare the complete 8 by 8 matrix with the four-constant form.
S = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
              [[1, 0], [0, -1]]], dtype=complex) / 2
one = np.eye(2)
to_lambda = np.array([[1, 1], [1j, -1j]]) / np.sqrt(2)


def product(first, second_matrix, third):
    return np.kron(np.kron(first, second_matrix), third)


direct = np.zeros((8, 8), dtype=complex)
for i in range(3):
    current_lambda = to_lambda.conj().T @ (-1j*orbital[i]) @ to_lambda
    direct += 2 * K * product(current_lambda, one, S[i])
    for j in range(3):
        field_lambda = to_lambda.conj().T @ field[i, j] @ to_lambda
        direct += gK * product(field_lambda, S[i], S[j])
effective = a * product(np.diag([1, -1]), one, S[2])
effective += b * sum(product(one, S[i], S[i]) for i in range(3))
effective += c * product(one, S[2], S[2])
lower = S[0] - 1j * S[1]
plus_from_minus = np.array([[0, 1], [0, 0]])
lambda_flip = product(plus_from_minus, lower, lower)
effective += d / 2 * (lambda_flip + lambda_flip.conj().T)
matrix_error = np.max(np.abs(direct - effective))
assert matrix_error < 0.05  # MHz; finite quadrature and CI convergence

# The isotropic mean is extracted from the matrix, without using b or c above.
b_direct = 2 * direct[1, 2].real
c_direct = 2 * (direct[0, 0] - direct[2, 2]).real - b_direct
d_direct = 2 * direct[3, 4].real
assert abs(b_direct + c_direct / 3 - contact) < 0.02
real_state_d = gK * (field[0, 0, 0, 0] - field[1, 1, 0, 0])
assert abs(real_state_d - d) < 0.05

# The vector-potential integral tests the contact coefficient in B = curl A.
rho_x = 2 * np.sum((ao_x @ spin_dm[0, 0]) * ao, axis=1)
rho_y = 2 * np.sum((ao_y @ spin_dm[0, 0]) * ao, axis=1)
curl_average = -np.sum(weights * (x*rho_x + y*rho_y) / r**3)
curl_MHz = gK * curl_average
tensor_MHz = 2 * c / 3 + contact
assert abs(curl_MHz - tensor_MHz) < 0.05

# One dominant spin orbital gives the single-pi-electron approximation.
active_alpha, active_beta = solver.make_rdm1s(state_x, norb, nelec)
occupations, natural = np.linalg.eigh(active_alpha - active_beta)
spin_orbital = active @ natural[:, -1]
orbital_density = (ao @ spin_orbital)**2
inverse_cube = np.sum(weights * orbital_density / r**3)
sin_average = np.sum(weights * orbital_density * (x*x + y*y) / r**5)
a_one = 2 * K * inverse_cube
d_one = 1.5 * gK * sin_average
tensor_zz = spin_orbital @ (second[2, 2] - laplacian/3) @ spin_orbital
c_one = 1.5 * gK * tensor_zz
contact_one = 8*np.pi/3 * gK * (nucleus_ao @ spin_orbital)**2
assert abs(c_one - 3*(g_electron*a_one/2 - d_one)) < 0.05
assert abs(contact_one) < 1e-6

# The free hydrogen atom measures the basis error at a nucleus.
atom = gto.M(atom="H 0 0 0", basis="cc-pvdz", spin=1, verbose=0)
_, atom_orbitals = eigh(atom.intor("int1e_kin") + atom.intor("int1e_nuc"),
                        atom.intor("int1e_ovlp"))
atom_value = atom.eval_gto("GTOval_sph", np.zeros((1, 3)))[0]
atom_density = (atom_value @ atom_orbitals[:, 0])**2
atom_exact = 1 / np.pi

print(f"bond length: {bond_length:.2f} angstrom")
print(f"electron g: {g_electron:.6f} (dimensionless)")
print(f"proton g: {g_proton:.6f} (dimensionless)")
print(f"K: {K:.4f} MHz bohr^3")
print(f"g K: {gK:.4f} MHz bohr^3")
print(f"active orbitals: {norb} (count)")
print(f"determinants: {state_x.size} (count)")
print(f"CH total energy: {total_energy:.6f} hartree")
print(f"|Lambda| from rotation: {lambda_norm:.6f} (dimensionless)")
print(f"orbital average: {orbital_average:.6f} bohr^-3")
print(f"axial spin average: {axial_average:.6f} bohr^-3")
print(f"sin^2 spin average: {perpendicular_average:.6f} bohr^-3")
print(f"spin density at proton: {rho_zero:.6f} bohr^-3")
print(f"same density from spin flip: {flip_density:.6f} bohr^-3")
print(f"a: {a:.2f} MHz")
print(f"b: {b:.2f} MHz")
print(f"c: {c:.2f} MHz")
print(f"d: {d:.2f} MHz")
print(f"contact constant: {contact:.2f} MHz")
print(f"c/3: {c/3:.2f} MHz")
print(f"b from full matrix: {b_direct:.2f} MHz")
print(f"c from full matrix: {c_direct:.2f} MHz")
print(f"d from full matrix: {d_direct:.2f} MHz")
print(f"b + c/3 from full matrix: {b_direct+c_direct/3:.2f} MHz")
print(f"largest matrix difference: {matrix_error:.1e} MHz")
print(f"zz coupling, curl integral: {curl_MHz:.3f} MHz")
print(f"zz coupling, 2c/3 + contact: {tensor_MHz:.3f} MHz")
print(f"largest spin occupation: {occupations[-1]:.4f} (dimensionless)")
print(f"one-orbital <1/r^3>: {inverse_cube:.6f} bohr^-3")
print(f"one-orbital <sin^2/r^3>: {sin_average:.6f} bohr^-3")
print(f"one-orbital a: {a_one:.2f} MHz")
print(f"one-orbital c: {c_one:.2f} MHz")
print(f"one-orbital d: {d_one:.2f} MHz")
print(f"one-orbital contact: {abs(contact_one):.2f} MHz")
print(f"H atom density, basis: {atom_density:.5f} bohr^-3")
print(f"H atom density, exact model: {atom_exact:.5f} bohr^-3")
print(f"basis/exact density: {atom_density/atom_exact:.4f} (ratio)")
print("every check passed")
```

Output:

```
bond length: 1.12 angstrom
electron g: 2.002319 (dimensionless)
proton g: 5.585695 (dimensionless)
K: 266.4674 MHz bohr^3
g K: 533.5528 MHz bohr^3
active orbitals: 16 (count)
determinants: 67200 (count)
CH total energy: -38.366497 hartree
|Lambda| from rotation: 1.000000 (dimensionless)
orbital average: 0.103068 bohr^-3
axial spin average: 0.078018 bohr^-3
sin^2 spin average: 0.045988 bohr^-3
spin density at proton: -0.013087 bohr^-3
same density from spin flip: -0.013086 bohr^-3
a: 54.93 MHz
b: -79.31 MHz
c: 62.44 MHz
d: 36.81 MHz
contact constant: -58.50 MHz
c/3: 20.81 MHz
b from full matrix: -79.31 MHz
c from full matrix: 62.44 MHz
d from full matrix: 36.81 MHz
b + c/3 from full matrix: -58.50 MHz
largest matrix difference: 3.5e-06 MHz
zz coupling, curl integral: -16.869 MHz
zz coupling, 2c/3 + contact: -16.869 MHz
largest spin occupation: 0.9848 (dimensionless)
one-orbital <1/r^3>: 0.101938 bohr^-3
one-orbital <sin^2/r^3>: 0.045623 bohr^-3
one-orbital a: 54.33 MHz
one-orbital c: 53.63 MHz
one-orbital d: 36.51 MHz
one-orbital contact: 0.00 MHz
H atom density, basis: 0.26875 bohr^-3
H atom density, exact model: 0.31831 bohr^-3
basis/exact density: 0.8443 (ratio)
every check passed
```
